# Specific Mass Shift from the Dipole Sum Rule S(1), Tested on Helium: test program

```python
# Result under test, nonrelativistic atom, Hartree atomic units:
#   S(1) = sum_n w_n f_n = (2/3) <P^2>,   P = total electronic momentum,
#   specific mass shift = <p1.p2>/M = (3 S(1)/4 + E)/M   (first order in 1/M).
# w_n: excitation energy, f_n: dipole oscillator strength, E: energy for a
# fixed nucleus, M: nuclear mass / electron mass.
# Helium, correlated exponentials exp(-a r1 - b r2 - g r12), singlet.
from math import comb, factorial
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from scipy import constants

Z = 2.0


def check_recoil_operator():
    """Full kinetic energy acting on a function of relative coordinates."""
    X, x1, x2, u, v = sp.symbols("X x1 x2 u v", real=True)
    M = sp.symbols("M", positive=True)
    g = (1 + u + u * v**2) * sp.exp(-u**2 - 2 * v**2 + u * v)
    rel = {u: x1 - X, v: x2 - X}
    G = g.subs(rel, simultaneous=True)
    full = -(sp.diff(G, x1, 2) + sp.diff(G, x2, 2)) / 2 \
        - sp.diff(G, X, 2) / (2 * M)
    total = sp.diff(g, u) + sp.diff(g, v)
    total2 = sp.diff(total, u) + sp.diff(total, v)
    reduced = -(sp.diff(g, u, 2) + sp.diff(g, v, 2)) / 2 - total2 / (2 * M)
    difference = full - reduced.subs(rel, simultaneous=True)
    point = {X: sp.Rational(1, 5), x1: sp.Rational(7, 10),
             x2: -sp.Rational(2, 5), M: 3}
    assert abs(float(difference.subs(point).evalf(30))) < 1e-12


# Polynomials in r1, r2, r12 are dictionaries {(powers): coefficient}.
def plus(p, q, factor=1.0):
    out = dict(p)
    for key, value in q.items():
        out[key] = out.get(key, 0.0) + factor * value
    return {key: value for key, value in out.items() if value != 0}


def times(p, q):
    out = {}
    for k1, v1 in p.items():
        for k2, v2 in q.items():
            key = tuple(i + j for i, j in zip(k1, k2))
            out[key] = out.get(key, 0.0) + v1 * v2
    return {key: value for key, value in out.items() if value != 0}


ONE = {(0, 0, 0): 1.0}
INV1, INV2, INV12 = {(-1, 0, 0): 1.0}, {(0, -1, 0): 1.0}, {(0, 0, -1): 1.0}
R12 = {(2, 0, 0): 0.5, (0, 2, 0): 0.5, (0, 0, 2): -0.5}
DOT = [[{(2, 0, 0): 1.0}, R12], [R12, {(0, 2, 0): 1.0}]]
# Cosines of the angles in the triangle nucleus, electron 1, electron 2
COS1 = times(plus(DOT[0][0], R12, -1), times(INV1, INV12))
COS2 = times(plus(DOT[1][1], R12, -1), times(INV2, INV12))
COS0 = times(R12, times(INV1, INV2))
POTENTIAL = {(-1, 0, 0): -Z, (0, -1, 0): -Z, (0, 0, -1): 1.0}


def averager(a, b, g):
    """Integrals of polynomials times exp(-a r1 - b r2 - g r12), with the
    volume element r1 r2 r12 and a common constant factor left out."""
    inverse = [1 / (a + b), 1 / (a + g), 1 / (b + g)]
    powers = [[x] for x in inverse]
    for column, x in zip(powers, inverse):
        for _ in range(9):
            column.append(column[-1] * x)
    cache = {}

    def basic(l, m, n):
        if (l, m, n) not in cache:
            total = 0.0
            for i in range(l + 1):
                for j in range(m + 1):
                    for k in range(n + 1):
                        e = (i + j, l - i + k, m - j + n - k)
                        weight = comb(l, i) * comb(m, j) * comb(n, k)
                        for q in e:
                            weight *= factorial(q)
                        total = total + weight * (
                            powers[0][e[0]] * powers[1][e[1]]
                            * powers[2][e[2]])
            cache[l, m, n] = total
        return cache[l, m, n]

    def mean(poly):
        return sum(value * basic(l + 1, m + 1, n + 1)
                   for (l, m, n), value in poly.items())
    return mean


def pair_columns(bra, ket, exchanged):
    if exchanged:
        ket = ket[:, [1, 0, 2]]
    left = [x[:, None] for x in bra.T]
    right = [x[None, :] for x in ket.T]
    mean = averager(*(x + y for x, y in zip(left, right)))
    return left, right, mean


def s_matrices(par):
    """Overlap, kinetic energy, potential energy and p1.p2."""
    out = np.zeros((4, len(par), len(par)))
    for exchanged in (False, True):
        (a, b, g), (a2, b2, g2), mean = pair_columns(par, par, exchanged)
        s, k1, k2 = mean(ONE), mean(COS1), mean(COS2)
        out[0] += s
        out[1] += 0.5 * ((a * a2 + b * b2 + 2 * g * g2) * s
                         + (a * g2 + g * a2) * k1 + (b * g2 + g * b2) * k2)
        out[2] += mean(POTENTIAL)
        out[3] += a * b2 * mean(COS0) - a * g2 * k1 - g * b2 * k2 - g * g2 * s
    return (out + out.transpose(0, 2, 1)) / 2


def p_matrices(par):
    """Overlap and Hamiltonian for z1 or z2 times the exponentials."""
    n = len(par)
    S, H = np.zeros((2, n, 2, n)), np.zeros((2, n, 2, n))
    for exchanged in (False, True):
        left, right, mean = pair_columns(par, par, exchanged)
        (a, b, g), (a2, b2, g2) = left, right

        def gradient_dot(i, j, exps):
            """Gradient on electron i of an exponential, dotted with r_j."""
            inter = mean(times(plus(DOT[0][j], DOT[1][j], -1), INV12))
            own = mean(times(DOT[i][j], (INV1, INV2)[i]))
            return -(exps[i] * own + (1, -1)[i] * exps[2] * inter)

        for p in range(2):
            for q in range(2):
                dot = DOT[p][q]
                overlap = mean(dot)
                scalar = ((a * a2 + b * b2 + 2 * g * g2) * overlap
                          + (a * g2 + g * a2) * mean(times(dot, COS1))
                          + (b * g2 + g * b2) * mean(times(dot, COS2)))
                cross = gradient_dot(p, q, right) + gradient_dot(q, p, left)
                h = (scalar + cross) / 6 + mean(times(dot, POTENTIAL)) / 3
                if p == q:
                    h = h + mean(ONE) / 2
                column = 1 - q if exchanged else q
                S[p, :, column] += overlap / 3
                H[p, :, column] += h
    S, H = S.reshape(2 * n, 2 * n), H.reshape(2 * n, 2 * n)
    return (S + S.T) / 2, (H + H.T) / 2


def couplings_to_p(par_p, par_s):
    """Matrix elements of z1+z2 and of d/dz1+d/dz2 from S to P functions."""
    D = np.zeros((2, len(par_p), len(par_s)))
    G = np.zeros_like(D)
    for exchanged in (False, True):
        _, (a2, b2, _), mean = pair_columns(par_p, par_s, exchanged)
        for p in range(2):
            D[p] += mean(plus(DOT[p][0], DOT[p][1])) / 3
            G[p] -= (a2 * mean(times(DOT[0][p], INV1))
                     + b2 * mean(times(DOT[1][p], INV2))) / 3
    return D.reshape(-1, len(par_s)), G.reshape(-1, len(par_s))


def orthonormal_columns(S, threshold=1e-11):
    d = 1 / np.sqrt(np.diag(S))
    s, U = eigh(S * d[:, None] * d[None, :])
    keep = s > threshold
    return d[:, None] * U[:, keep] / np.sqrt(s[keep])


def lowest(H):
    return eigh(H, subset_by_index=[0, 0], eigvals_only=True)[0]


check_recoil_operator()

exponents = 0.8 * 1.5**np.arange(7)
r12_exponents = [-0.25, 0.0, 0.4, 1.0, 2.2]
par_s = np.array([(a, b, g) for g in r12_exponents
                  for i, a in enumerate(exponents)
                  for b in exponents[:i + 1]])
diffuse_and_tight = [0.3, 0.45, 0.65] + list(15 * 1.8**np.arange(5))
extra = np.array([(a, b, 0.0) for a in diffuse_and_tight
                  for b in exponents[1:5]])
par_p = np.vstack([par_s, extra])
S, T, V, PP = s_matrices(par_s)
SP, HP = p_matrices(par_p)
D, G = couplings_to_p(par_p, par_s)


def ground(index):
    """Energy and <p1.p2> in a subset of the S basis."""
    block = np.ix_(index, index)
    Y = orthonormal_columns(S[block])
    e, vec = eigh(Y.T @ (T + V)[block] @ Y, subset_by_index=[0, 0])
    coeff = Y @ vec[:, 0]
    return e[0], coeff @ PP[block] @ coeff


# Ground state for a fixed nucleus
X = orthonormal_columns(S)
t, v, pp = (X.T @ m @ X for m in (T, V, PP))
energies, vectors = eigh(t + v, subset_by_index=[0, 0])
E, ground_vector = energies[0], vectors[:, 0]
kinetic, potential, p1p2 = (ground_vector @ m @ ground_vector
                            for m in (t, v, pp))
P2 = 2 * kinetic + 2 * p1p2
assert abs(potential / kinetic + 2) < 1e-4, (E, potential / kinetic)

# Explicit sum over 1P states with length-form dipoles
XP = orthonormal_columns(SP)
EP, UP = eigh(XP.T @ HP @ XP)
psi = X @ ground_vector
z = UP.T @ (XP.T @ (D @ psi))
dz = UP.T @ (XP.T @ (G @ psi))
w = EP - E
f = 2 * w * z**2
S0, S1 = f.sum(), (w * f).sum()
S1_velocity = 2 * (dz**2).sum()
S1_closure = 2 * P2 / 3
report = (E, p1p2, S0, S1, S1_velocity, S1_closure)
assert abs(S0 - 2) < 1e-3, report
assert abs(w[0] * z[0] + dz[0]) < 1e-3 * abs(dz[0]), report
assert abs(S1_velocity - S1_closure) < 1e-3, report
assert abs(S1 - S1_closure) < 1e-3, report
threshold = -Z**2 / 2 - E
above = (w * f)[w > threshold].sum()

# Specific shift from the dipole sum against finite-mass diagonalization
from_sum = 0.75 * S1 + E
M = constants.physical_constants["alpha particle-electron mass ratio"][0]


def finite_mass(lam):
    normal = lowest((1 + lam) * t + v)
    full = lowest((1 + lam) * t + v + lam * pp)
    return normal, full


normal_plus, full_plus = finite_mass(1 / M)
normal_minus, full_minus = finite_mass(-1 / M)
slope = M * ((full_plus - normal_plus) - (full_minus - normal_minus)) / 2
assert abs(slope - from_sum) < 1e-3, (slope, from_sum)
assert abs(normal_plus - E / (1 + 1 / M)) < 1e-6
assert abs((full_plus - E) * M - 0.75 * S1) < 3e-3  # second order in 1/M

# Role of angular correlation, and a smaller basis for convergence
g_exp = par_s[:, 2]
E_radial, pp_radial = ground(np.flatnonzero(g_exp == 0))
E_small, pp_small = ground(np.flatnonzero(g_exp < r12_exponents[-1]))
assert abs(pp_radial) < 1e-7 and p1p2 > 0.05, (pp_radial, p1p2)
assert E_small >= E - 1e-7 and abs(pp_small - p1p2) < 2e-3

GHz = constants.physical_constants["hartree-hertz relationship"][0] / 1e9
print(f"functions in S basis: {len(par_s)}, kept: {X.shape[1]}")
print(f"functions in P basis: {len(SP)}, kept: {len(w)}")
print(f"ground energy E                = {E:.6f} hartree")
print(f"kinetic energy <T>             = {kinetic:.6f} hartree")
print(f"virial ratio <V>/<T>           = {potential / kinetic:.7f}")
print(f"<p1.p2>                        = {p1p2:.5f} a.u.")
print(f"<P^2>                          = {P2:.5f} a.u.")
print(f"S(0) from the explicit sum     = {S0:.6f}")
print(f"S(1) from the explicit sum     = {S1:.5f} hartree")
print(f"S(1) from velocity-form sum    = {S1_velocity:.5f} hartree")
print(f"S(1) = (2/3)<P^2>              = {S1_closure:.5f} hartree")
print(f"explicit sum minus (2/3)<P^2>  = {S1 - S1_closure:.1e} hartree")
print(f"-4E/3, S(1) without p1.p2      = {-4 * E / 3:.5f} hartree")
print(f"ionization threshold           = {threshold:.5f} hartree")
print(f"S(1) part above threshold      = {above:.3f} hartree")
print(f"share above threshold          = {100 * above / S1:.1f} percent")
print(f"lowest 1P: excitation energy   = {w[0]:.4f} hartree")
print(f"lowest 1P: oscillator strength = {f[0]:.4f}")
print(f"lowest 1P: w|<z>|              = {abs(w[0] * z[0]):.5f} a.u.")
print(f"lowest 1P: |<d/dz>|            = {abs(dz[0]):.5f} a.u.")
print(f"3S(1)/4                        = {0.75 * S1:.5f} hartree")
print(f"3S(1)/4 + E                    = {from_sum:.5f} hartree")
print(f"M*shift, finite-mass slope     = {slope:.5f} hartree")
print(f"s-orbital-only energy          = {E_radial:.6f} hartree")
print(f"s-orbital-only |<p1.p2>|       = {abs(pp_radial):.5f} a.u.")
print(f"smaller basis: energy          = {E_small:.6f} hartree")
print(f"smaller basis: <p1.p2>         = {pp_small:.5f} a.u.")
print(f"helium-4 nuclear mass M        = {M:.4f} electron masses")
print(f"normal shift -E/M              = {-E / M:.5e} hartree")
print(f"specific shift from S(1)       = {from_sum / M:.3e} hartree")
print(f"specific shift from S(1)       = {from_sum / M * GHz:.1f} GHz")
print(f"total shift 3S(1)/(4M)         = {0.75 * S1 / M:.5e} hartree")
print(f"total shift, diagonalization   = {full_plus - E:.5e} hartree")
print("OK")
```

It prints:

```
functions in S basis: 140, kept: 127
functions in P basis: 344, kept: 297
ground energy E                = -2.903724 hartree
kinetic energy <T>             = 2.903725 hartree
virial ratio <V>/<T>           = -1.9999998
<p1.p2>                        = 0.15907 a.u.
<P^2>                          = 6.12559 a.u.
S(0) from the explicit sum     = 2.000002
S(1) from the explicit sum     = 4.08385 hartree
S(1) from velocity-form sum    = 4.08372 hartree
S(1) = (2/3)<P^2>              = 4.08373 hartree
explicit sum minus (2/3)<P^2>  = 1.2e-04 hartree
-4E/3, S(1) without p1.p2      = 3.87163 hartree
ionization threshold           = 0.90372 hartree
S(1) part above threshold      = 3.728 hartree
share above threshold          = 91.3 percent
lowest 1P: excitation energy   = 0.7799 hartree
lowest 1P: oscillator strength = 0.2762
lowest 1P: w|<z>|              = 0.32817 a.u.
lowest 1P: |<d/dz>|            = 0.32816 a.u.
3S(1)/4                        = 3.06288 hartree
3S(1)/4 + E                    = 0.15916 hartree
M*shift, finite-mass slope     = 0.15907 hartree
s-orbital-only energy          = -2.879003 hartree
s-orbital-only |<p1.p2>|       = 0.00000 a.u.
smaller basis: energy          = -2.903724 hartree
smaller basis: <p1.p2>         = 0.15907 a.u.
helium-4 nuclear mass M        = 7294.2995 electron masses
normal shift -E/M              = 3.98081e-04 hartree
specific shift from S(1)       = 2.182e-05 hartree
specific shift from S(1)       = 143.6 GHz
total shift 3S(1)/(4M)         = 4.19901e-04 hartree
total shift, diagonalization   = 4.19819e-04 hartree
OK
```
